**Kramers' transmission factor: saddle flux, full hopping rate and an oxide-memory example**

The program tests k = κ(ω₀/2π)exp(−E_b/k_BT) with κ = √(1+(γ/2ω_b)²) − γ/(2ω_b), where γ is the friction rate, ω₀ and ω_b are the well and saddle frequencies, and E_b is the barrier. It asserts that the stationary density satisfies the Fokker–Planck equation at sample points, that its flux gives κ at several positions, and that simulated Langevin trajectories agree within four standard errors plus 0.004 for the finite time step. A Fourier–Hermite solution in a periodic potential gives 0.94 to 0.97 of the Kramers rate for barriers of 8 and 12 k_BT at γ/ω_b = 1 and 4. At γ/ω_b = 0.05 and a barrier of 8 k_BT the full rate is 0.32 of the transition-state value although κ = 0.975. Depletion of the states near the barrier energy, flights over more than one saddle and the finite barrier height all contribute, and they are not separated. Further assertions cover the field-split barriers, strong-friction drift, friction with exponential memory and the frictionless quantum factors. For the rough oxygen-ion parameters, κ is 0.74 and the Kramers rate is 6.7 s⁻¹ at 300 K and 5.1 × 10⁶ s⁻¹ at 600 K. A barrier error of 0.05 eV changes the 300 K rate by a factor of 6.9, more than friction, memory or tunnelling does in this example.

## Numerical verification

```python
"""Kramers transmission factor for an ion at a parabolic saddle.
Result under test: k = kappa*(w0/2pi)*exp(-Eb/kT), with
kappa = sqrt(1+(g/2)^2)-g/2 and g = gamma/wb.
gamma: friction rate; w0, wb: angular frequencies of well and saddle;
Eb: barrier; lam: growth rate of the unstable motion at the saddle.
Reduced tests use m = kT = wb = 1. The example uses eV, nm, ps.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu
from scipy.special import ndtr


def kappa_formula(g):
    # algebraically equal to sqrt(1+g^2/4)-g/2, without cancellation
    return 1.0 / (np.sqrt(1 + g * g / 4) + g / 2)


# --- stationary density inserted in the full Fokker-Planck equation ---
x, v = sp.symbols("x v", real=True)
for lam_s, g_s in [(sp.Rational(1, 2), sp.Rational(3, 2)),
                   (sp.Rational(4, 5), sp.Rational(9, 20))]:
    slope = lam_s + g_s
    wb2 = lam_s * slope
    width = sp.sqrt(g_s / lam_s)
    rho = sp.exp(-v**2 / 2 + wb2 * x**2 / 2) * (
        1 + sp.erf((v - slope * x) / (width * sp.sqrt(2)))) / 2
    residual = (-v * sp.diff(rho, x) - wb2 * x * sp.diff(rho, v)
                + g_s * sp.diff(v * rho + sp.diff(rho, v), v))
    for xp, vp in [(0.3, -0.8), (-0.6, 0.5), (0.9, 1.1)]:
        value = residual.subs({x: sp.Rational(str(xp)),
                               v: sp.Rational(str(vp))})
        assert abs(complex(value.evalf(30, chop=True))) < 1e-12


# --- flux of that density, relative to the one-way thermal flux ---
def flux_ratio(g, position):
    lam = max(np.roots([1.0, g, -1.0]).real)
    slope, width = lam + g, np.sqrt(g / lam)

    def integrand(vel):
        return (vel * np.exp((position**2 - vel**2) / 2)
                * ndtr((vel - slope * position) / width))
    return quad(integrand, -12, 12, points=[0.0], limit=400,
                epsabs=1e-12, epsrel=1e-11)[0]


for g in (0.1, 1.0, 5.0):
    for position in (-0.7, 0.0, 0.9):
        assert abs(flux_ratio(g, position) - kappa_formula(g)) < 1e-7
weak_flux, strong_flux = flux_ratio(0.01, 0.0), flux_ratio(50.0, 0.0)
assert abs(weak_flux - (1 - 0.01 / 2)) < 2e-5
assert abs(strong_flux * 50 - 1) < 1e-3
print("REDUCED TESTS (friction in units of saddle frequency wb)")
for g in (0.1, 1.0, 10.0):
    print(f"kappa from flux quadrature, gamma/wb={g:g}: "
          f"{flux_ratio(g, 0.0):.4f}")
print(f"gamma/wb=0.01: kappa = {weak_flux:.5f}")
print(f"gamma/wb=50: kappa*gamma/wb = {strong_flux * 50:.5f}")

# --- Langevin trajectories started at the saddle, flux-weighted v>0 ---
rng = np.random.default_rng(7)
n_traj, dt, g_traj = 40000, 0.01, 1.0
pos = np.zeros(n_traj)
vel = rng.rayleigh(1.0, n_traj)
damp = np.exp(-g_traj * dt)
kick = np.sqrt(1 - damp**2)
for _ in range(1200):
    vel += 0.5 * dt * pos
    pos += 0.5 * dt * vel
    vel = damp * vel + kick * rng.standard_normal(n_traj)
    pos += 0.5 * dt * vel
    vel += 0.5 * dt * pos
p_product = np.mean(pos > 0)
kappa_traj = 2 * p_product - 1
err_traj = 2 * np.sqrt(p_product * (1 - p_product) / n_traj)
# four standard errors plus a small allowance for the finite time step
assert abs(kappa_traj - kappa_formula(g_traj)) < 4 * err_traj + 0.004
print(f"trajectories, gamma/wb=1: P(product) = {p_product:.4f}, "
      f"kappa = {kappa_traj:.4f} +- {err_traj:.4f}")


# --- whole rate from the Fokker-Planck operator, periodic potential ---
# V = -(b/2)cos(th) - (b/40)cos(2 th), th = K x: barrier b (in kT),
# w0^2 = 1.5 wb^2. Antiperiodic slow mode = ring of two wells, decay 4k.
def ring_rate(b, g, n_herm, j_max):
    wave = 1 / np.sqrt(0.4 * b)
    j = np.arange(-j_max, j_max)
    size = len(j)

    def sine(order):
        up = sparse.eye(size, k=-order)
        return (up - up.T) / 2j
    half_slope = 0.5 * wave * (b / 2 * sine(1) + b / 20 * sine(2))
    deriv = sparse.diags(1j * wave * (j + 0.5))
    n = np.arange(n_herm)
    lower = sparse.diags(np.sqrt(n[1:]), -1)
    matrix = (sparse.kron(sparse.diags(g * n), sparse.eye(size))
              + sparse.kron(lower.T, deriv - half_slope)
              + sparse.kron(lower, deriv + half_slope))
    solver = splu(sparse.csc_matrix(matrix, dtype=complex))
    vec = np.zeros(n_herm * size, complex)
    vec[:size] = 1
    for _ in range(6):
        vec /= np.linalg.norm(vec)
        new = solver.solve(vec)
        inverse_eig = np.vdot(vec, new)
        vec = new
    eig = 1 / inverse_eig
    assert abs(eig.imag) < 1e-4 * abs(eig.real)
    return eig.real / 4


def tst_rate(b):
    return np.sqrt(1.5) / (2 * np.pi) * np.exp(-b)


for g in (1.0, 4.0):
    deviation = []
    for b in (8.0, 12.0):
        ratio = ring_rate(b, g, 40, 24) / (tst_rate(b) * kappa_formula(g))
        deviation.append(abs(ratio - 1))
        # finite-barrier corrections are of order kT/Eb
        assert deviation[-1] < 1 / b
        print(f"full Fokker-Planck rate / Kramers rate, gamma/wb={g:g}, "
              f"Eb/kT={b:g}: {ratio:.4f}")
    assert deviation[1] < deviation[0]

b_weak, g_weak = 8.0, 0.05
weak_a = ring_rate(b_weak, g_weak, 200, 32) / tst_rate(b_weak)
weak_b = ring_rate(b_weak, g_weak, 240, 32) / tst_rate(b_weak)
assert abs(weak_a / weak_b - 1) < 0.03
assert weak_b < 0.7 * kappa_formula(g_weak)


def speed_at_top(th):
    gap = (b_weak / 2 * (1 + np.cos(th))
           + b_weak / 40 * (np.cos(2 * th) - 1))
    return np.sqrt(2 * max(gap, 0.0))


loss_weak = (g_weak * np.sqrt(0.4 * b_weak)
             * quad(speed_at_top, -np.pi, np.pi)[0])
print(f"very weak friction, gamma/wb={g_weak}, Eb/kT={b_weak:g}: "
      f"loss per traverse = {loss_weak:.2f} kT")
print(f"  full rate/TST = {weak_b:.3f}, but kappa = "
      f"{kappa_formula(g_weak):.3f}")

# --- worked example: rough oxide-memory values, units eV, nm, ps ---
barrier, hop, mass_u, charge = 0.70, 0.28, 16.0, 2.0
gamma, tau, field_mv_cm = 20.0, 0.02, 1.0
barrier_error = 0.05
kb = const.k / const.e
hbar = const.hbar / const.e * 1e12
mass = mass_u * const.atomic_mass / const.e * 1e6
force = charge * field_mv_cm * 0.1          # 1 MV/cm = 0.1 V/nm
omega = np.pi / hop * np.sqrt(2 * barrier / mass)


def energy(s, pull=0.0):
    return barrier / 2 * (1 - np.cos(2 * np.pi * s / hop)) - pull * s


def curvature(s, pull=0.0):
    h = 1e-4 * hop
    return (energy(s + h, pull) - 2 * energy(s, pull)
            + energy(s - h, pull)) / h**2


assert abs(np.sqrt(curvature(0.0) / mass) / omega - 1) < 1e-5
assert abs(np.sqrt(-curvature(hop / 2) / mass) / omega - 1) < 1e-5
g_ion = gamma / omega
kappa = kappa_formula(g_ion)
print("EXAMPLE: oxygen ion, hafnium-oxide-like memory, rough values")
print(f"barrier = {barrier:.2f} eV, hop = {hop:.2f} nm, "
      f"mass = {mass_u:g} u, charge = {charge:g} e")
print(f"gamma = {gamma:g} 1/ps, memory time = {tau:g} ps, "
      f"field = {field_mv_cm:g} MV/cm")
print(f"w0 = wb = {omega:.2f} rad/ps, attempt frequency = "
      f"{omega / (2 * np.pi):.3f} THz")
print(f"gamma/wb = {g_ion:.4f}, lam = {kappa * omega:.2f} 1/ps, "
      f"kappa = {kappa:.4f}")

# --- field-split barriers, found numerically and by formula ---
tilt = force * hop / (np.pi * barrier)
common = barrier * (np.sqrt(1 - tilt**2) + tilt * np.arcsin(tilt))
e_fwd, e_back = common - force * hop / 2, common + force * hop / 2
well = minimize_scalar(lambda s: energy(s, force), method="bounded",
                       bounds=(-hop / 4, hop / 4),
                       options={"xatol": 1e-10}).x
top = minimize_scalar(lambda s: -energy(s, force), method="bounded",
                      bounds=(hop / 4, 3 * hop / 4),
                      options={"xatol": 1e-10}).x
assert abs(energy(top, force) - energy(well, force) - e_fwd) < 1e-8
assert abs(energy(top, force) - energy(well + hop, force) - e_back) < 1e-8
omega_f = omega * (1 - tilt**2) ** 0.25
assert abs(np.sqrt(curvature(well, force) / mass) / omega_f - 1) < 1e-5
assert abs(np.sqrt(-curvature(top, force) / mass) / omega_f - 1) < 1e-5
kappa_f = kappa_formula(gamma / omega_f)
print(f"barriers in field: forward {e_fwd:.4f} eV, back {e_back:.4f} eV")
print(f"kappa in field = {kappa_f:.4f}, relative change of wb = "
      f"{omega_f / omega - 1:.1e}")

# --- friction with exponential memory: committor of the linear system ---
lam_mem = brentq(lambda q: q * q + gamma * q / (1 + q * tau) - omega**2,
                 0, omega)
system = np.array([[0, 1, 0], [omega**2, 0, 1],
                   [0, -gamma / tau, -1 / tau]])
eigs, left = np.linalg.eig(system.T)
pick = np.argmax(eigs.real)
grow, left_vec = eigs[pick].real, left[:, pick].real
spread = (left_vec[2] / left_vec[1])**2 * (
    gamma / tau + gamma / (tau**2 * grow))
kappa_mem = 1 / np.sqrt(1 + spread)
assert abs(kappa_mem - lam_mem / omega) < 1e-9

# --- action of one traverse at the barrier energy ---
action = quad(lambda s: np.sqrt(2 * mass * max(barrier - energy(s), 0.0)),
              -hop / 2, hop / 2)[0]
assert abs(action * omega / (4 * barrier) - 1) < 1e-7


def overdamped_drift(kt, friction, pull):
    # exact steady current of the overdamped equation in a tilted period
    n = 500
    s = np.arange(n) * hop / n
    back = (np.arange(n) + 0.5) * hop / n
    rise = energy(s[:, None], pull) - energy(s[:, None] - back, pull)
    integral = np.exp(rise / kt).sum() * (hop / n)**2
    return (kt / (mass * friction) * hop
            * (1 - np.exp(-pull * hop / kt)) / integral)


for temp in (300.0, 600.0):
    kt = kb * temp
    rate = kappa * omega / (2 * np.pi) * np.exp(-barrier / kt) * 1e12
    tst = rate / kappa
    pref = kappa_f * omega_f / (2 * np.pi) * 1e12
    k_fwd, k_back = pref * np.exp(-e_fwd / kt), pref * np.exp(-e_back / kt)
    drift = hop * (k_fwd - k_back)
    linear = force * hop**2 * rate / kt
    # strong-friction drift against the exact overdamped current
    strong = 300 * omega
    hop_drift = (hop * kappa_formula(strong / omega_f) * omega_f
                 / (2 * np.pi)
                 * (np.exp(-e_fwd / kt) - np.exp(-e_back / kt)))
    anharm = overdamped_drift(kt, strong, force) / hop_drift
    assert abs(anharm - 1) < kt / barrier
    # frictionless quantum factors of saddle and well
    u = hbar * omega / kt
    saddle_q = quad(lambda t: np.exp(-t) / (1 + np.exp(-2 * np.pi * t / u)),
                    -15, 40, points=[0.0], limit=400)[0]
    levels = np.arange(2000)
    well_q = 1 / (u * np.exp(-u * (levels + 0.5)).sum())
    assert abs(saddle_q - (u / 2) / np.sin(u / 2)) < 1e-6
    assert abs(well_q - np.sinh(u / 2) / (u / 2)) < 1e-9
    loss = gamma * action / kt
    assert loss > 10
    print(f"T = {temp:g} K: kT = {kt * 1e3:.2f} meV, "
          f"Eb/kT = {barrier / kt:.2f}")
    print(f"  TST rate = {tst:.3e} 1/s, Kramers rate = {rate:.3e} 1/s")
    print(f"  mean dwell time, two exits = {1 / (2 * rate):.3e} s")
    print(f"  in field: forward {k_fwd:.3e} 1/s, back {k_back:.3e} 1/s")
    print(f"  drift speed = {drift:.3e} nm/s, linear-response value = "
          f"{linear:.3e} nm/s")
    print(f"  friction rate * undamped action = {loss:.1f} kT")
    print(f"  thermal length at saddle = "
          f"{np.sqrt(kt / mass) / omega:.4f} nm")
    print(f"  quantum factor: saddle {saddle_q:.4f}, well {well_q:.4f}, "
          f"product {saddle_q * well_q:.4f}")
    print(f"  exact/harmonic drift, strong friction = {anharm:.4f}")
    print(f"  rate factor for {barrier_error:.2f} eV barrier error = "
          f"{np.exp(barrier_error / kt):.2f}")
print(f"kappa with friction memory = {kappa_mem:.4f}, "
      f"ratio to Markov value = {kappa_mem / kappa:.4f}")
print(f"frictionless quantum crossover temperature = "
      f"{hbar * omega / (2 * np.pi * kb):.1f} K")
print("ALL CHECKS PASSED")
```

Output:

```
REDUCED TESTS (friction in units of saddle frequency wb)
kappa from flux quadrature, gamma/wb=0.1: 0.9512
kappa from flux quadrature, gamma/wb=1: 0.6180
kappa from flux quadrature, gamma/wb=10: 0.0990
gamma/wb=0.01: kappa = 0.99501
gamma/wb=50: kappa*gamma/wb = 0.99960
trajectories, gamma/wb=1: P(product) = 0.8099, kappa = 0.6199 +- 0.0039
full Fokker-Planck rate / Kramers rate, gamma/wb=1, Eb/kT=8: 0.9521
full Fokker-Planck rate / Kramers rate, gamma/wb=1, Eb/kT=12: 0.9700
full Fokker-Planck rate / Kramers rate, gamma/wb=4, Eb/kT=8: 0.9433
full Fokker-Planck rate / Kramers rate, gamma/wb=4, Eb/kT=12: 0.9645
very weak friction, gamma/wb=0.05, Eb/kT=8: loss per traverse = 1.38 kT
  full rate/TST = 0.319, but kappa = 0.975
EXAMPLE: oxygen ion, hafnium-oxide-like memory, rough values
barrier = 0.70 eV, hop = 0.28 nm, mass = 16 u, charge = 2 e
gamma = 20 1/ps, memory time = 0.02 ps, field = 1 MV/cm
w0 = wb = 32.60 rad/ps, attempt frequency = 5.189 THz
gamma/wb = 0.6135, lam = 24.10 1/ps, kappa = 0.7392
barriers in field: forward 0.6722 eV, back 0.7282 eV
kappa in field = 0.7392, relative change of wb = -1.6e-04
T = 300 K: kT = 25.85 meV, Eb/kT = 27.08
  TST rate = 9.027e+00 1/s, Kramers rate = 6.673e+00 1/s
  mean dwell time, two exits = 7.492e-02 s
  in field: forward 1.954e+01 1/s, back 2.239e+00 1/s
  drift speed = 4.843e+00 nm/s, linear-response value = 4.048e+00 nm/s
  friction rate * undamped action = 66.4 kT
  thermal length at saddle = 0.0121 nm
  quantum factor: saddle 1.0293, well 1.0290, product 1.0591
  exact/harmonic drift, strong friction = 0.9810
  rate factor for 0.05 eV barrier error = 6.92
T = 600 K: kT = 51.70 meV, Eb/kT = 13.54
  TST rate = 6.844e+06 1/s, Kramers rate = 5.059e+06 1/s
  mean dwell time, two exits = 9.883e-08 s
  in field: forward 8.655e+06 1/s, back 2.930e+06 1/s
  drift speed = 1.603e+06 nm/s, linear-response value = 1.534e+06 nm/s
  friction rate * undamped action = 33.2 kT
  thermal length at saddle = 0.0171 nm
  quantum factor: saddle 1.0072, well 1.0072, product 1.0145
  exact/harmonic drift, strong friction = 0.9605
  rate factor for 0.05 eV barrier error = 2.63
kappa with friction memory = 0.8199, ratio to Markov value = 1.1091
frictionless quantum crossover temperature = 39.6 K
ALL CHECKS PASSED
```
